**Spin current delivered by a spin-Hall film to a perfect sink**

For a film with one free face and one perfect spin sink, the program tests \(j_s(t)=\theta\sigma E[1-\operatorname{sech}(t/\lambda)]\). Here \(j_s\) is the spin current in charge-current units, \(\theta\) the spin Hall angle, \(\sigma\) the conductivity, \(E\) the in-plane field, \(t\) the thickness and \(\lambda\) the spin diffusion length. A finite-volume solution of the two coupled spin channels is compared with the derived potential and current profiles, and with the efficiency factor at seven thicknesses. Further assertions cover the thin and thick limits, the supply of spin by relaxation, a film with two sinks, a finite interface conductance, the thickness for a factor of 0.9 and the best thickness at fixed total charge current. A separate time-stepped random walk with decay tests the reading of \(\operatorname{sech}(t/\lambda)\) as an escape probability. For \(t=6\) nm and \(\lambda=3\) nm, the formula and the film solver both give a factor of 0.7342, and the walk from the free face gives an escape probability of 0.2658, equal to \(\operatorname{sech}2\) to the printed digits. With two sinks the factor is 1.00000 at both thicknesses examined.

## Numerical check

```python
"""
Spin diffusion in a spin-Hall film with one free face and one spin sink.

Result under test:
    j_s(t) = theta * sigma * E * (1 - sech(t / lambda))
z       : depth, free face at z = 0, sink at z = t
j_s     : j_up - j_down along z, in charge-current units
V_s     : (V_up - V_down) / 2, electrochemical potentials in volts
sigma   : total conductivity; theta : spin Hall angle; E : in-plane field
lambda  : sqrt(D * tau_s), D diffusion constant, tau_s spin decay time
The reference solution treats both spin channels by finite volumes.
A separate time-stepped random walk tests the meaning of sech(t/lambda).
"""
import numpy as np
from scipy.constants import e, hbar
from scipy.optimize import brentq, minimize_scalar

# Round model parameters, SI units
sigma = 5.0e6
theta = 0.10
field = 2.0e4
diffusion = 1.5e-4
tau_s = 6.0e-14
fermi_speed = 1.0e6
thickness = 6.0e-9
interface_G = 5.0e15

lam = np.sqrt(diffusion * tau_s)
dos_per_spin = sigma / (2 * e**2 * diffusion)
drive = theta * sigma * field


def solve_film(t, decay_time=tau_s, conductance=np.inf,
               left_sink=False, cells=300):
    """Solve the two-channel balance; return centres, V_s, faces, j_s, j_z."""
    h = t / cells
    g = sigma / (2 * h)
    flux = np.zeros((cells + 1, cells))
    hall = np.ones(cells + 1)
    for k in range(1, cells):
        flux[k, k - 1] = g
        flux[k, k] = -g
    if left_sink:
        flux[0, 0] = -2 * g
    else:
        hall[0] = 0.0
    if np.isinf(conductance):
        flux[-1, -1] = 2 * g
    else:
        channel_G = conductance / 2
        flux[-1, -1] = 2 * g * channel_G / (2 * g + channel_G)
        hall[-1] = channel_G / (2 * g + channel_G)
    divergence = np.diff(flux, axis=0)
    # Each channel loses half of the decay of the spin-density difference.
    flip = h * e**2 * dos_per_spin / (2 * decay_time) * np.eye(cells)
    matrix = np.block([[divergence + flip, -flip],
                       [-flip, divergence + flip]])
    source = np.diff(hall) * drive / 2
    volts = np.linalg.solve(matrix, np.concatenate([-source, source]))
    v_up, v_down = volts[:cells], volts[cells:]
    j_up = flux @ v_up + hall * drive / 2
    j_down = flux @ v_down - hall * drive / 2
    centres = (np.arange(cells) + 0.5) * h
    faces = np.arange(cells + 1) * h
    return centres, (v_up - v_down) / 2, faces, j_up - j_down, j_up + j_down


def efficiency(x):
    return 1 - 1 / np.cosh(x)


def film_efficiency(t, **options):
    return solve_film(t, **options)[3][-1] / drive


# Full profiles and the current delivered to the sink
x = thickness / lam
z, v_num, faces, j_num, j_charge = solve_film(thickness)
v_formula = -theta * field * lam * np.sinh((thickness - z) / lam) / np.cosh(x)
j_formula = drive * (1 - np.cosh((thickness - faces) / lam) / np.cosh(x))
assert np.max(np.abs(v_num - v_formula)) < 1e-4 * theta * field * lam
assert np.max(np.abs(j_num - j_formula)) < 1e-4 * drive
assert np.max(np.abs(j_charge)) < 1e-8 * drive

# Thickness law; tolerance covers the second-order grid error
table = []
for ratio in (0.2, 0.5, 1.0, 2.0, 3.0, 4.0, 6.0):
    numeric = film_efficiency(ratio * lam)
    assert abs(numeric / efficiency(ratio) - 1) < 1e-4
    table.append((ratio, numeric, efficiency(ratio)))

# Thin and thick limits against the numerical film
thin_x, thick_x = 0.2, 4.0
thin_limit = thin_x**2 / 2 * (1 - 5 * thin_x**2 / 12)
thick_limit = 1 - 2 * np.exp(-thick_x)
assert abs(film_efficiency(thin_x * lam) / thin_limit - 1) < 5e-4
assert abs(film_efficiency(thick_x * lam) - thick_limit) < 1e-4

# Relaxation supplies the delivered spin
relaxation = -np.sum(v_num) * (z[1] - z[0]) * sigma / lam**2
assert abs(relaxation / (drive * efficiency(x)) - 1) < 1e-4
slow_factor = film_efficiency(thickness, decay_time=1e4 * tau_s)
assert 0 < slow_factor < 1e-3

# Two sinks remove the thickness dependence
two_sinks = [film_efficiency(r * lam, left_sink=True) for r in (0.3, 2.0)]
assert np.allclose(two_sinks, 1.0, atol=1e-8)

# Finite interface conductance
finite_formula = efficiency(x) / (
    1 + sigma / (lam * interface_G) * np.tanh(x))
finite_numeric = film_efficiency(thickness, conductance=interface_G)
assert abs(finite_numeric / finite_formula - 1) < 1e-4


def walk_escape(start_fraction, sites=60):
    """Probability of reaching the sink before decay, by time stepping."""
    step = thickness / sites
    dt = step**2 / (2 * diffusion)
    survive = np.exp(-dt / tau_s)
    p = np.zeros(sites)
    p[int(round(start_fraction * sites))] = 1.0
    escaped = 0.0
    for _ in range(int(25 * tau_s / dt)):
        escaped += survive * p[-1] / 2
        new = np.zeros(sites)
        new[1:] += p[:-1] / 2
        new[:-1] += p[1:] / 2
        new[1] += p[0] / 2
        p = survive * new
    return escaped


walk_surface = walk_escape(0.0)
walk_middle = walk_escape(0.5)
middle_formula = np.cosh(x / 2) / np.cosh(x)
assert abs(walk_surface - 1 / np.cosh(x)) < 1e-3
assert abs(walk_middle - middle_formula) < 1e-3

# Thickness for 90 percent of the bulk spin Hall current
t90 = lam * np.arccosh(10.0)
assert abs(film_efficiency(t90) - 0.9) < 1e-4

# Best thickness when the total charge current is fixed
x_best = brentq(lambda q: np.sinh(q) - np.tanh(q / 2) - q, 0.5, 3.0)
search = minimize_scalar(lambda q: -film_efficiency(q * lam, cells=200) / q,
                         bounds=(0.5, 3.0), method="bounded",
                         options={"xatol": 1e-5})
assert search.success and abs(search.x - x_best) < 2e-3

j_sink = drive * efficiency(x)
v_free = -theta * field * lam * np.tanh(x)
print("MODEL INPUTS")
print(f"conductivity sigma = {sigma:.2e} S/m")
print(f"spin Hall angle theta = {theta:.2f}")
print(f"in-plane field E = {field:.2e} V/m")
print(f"diffusion constant D = {diffusion:.2e} m^2/s")
print(f"spin decay time tau_s = {tau_s * 1e15:.1f} fs")
print(f"Fermi speed = {fermi_speed:.2e} m/s")
print(f"film thickness t = {thickness * 1e9:.2f} nm")
print("DERIVED SCALES")
print(f"spin diffusion length lambda = {lam * 1e9:.3f} nm")
print(f"mean free path 3D/v = {3 * diffusion / fermi_speed * 1e9:.3f} nm")
print(f"t/lambda = {x:.3f} (dimensionless)")
print(f"charge current density sigma E = {sigma * field:.3e} A/m^2")
print(f"bulk spin Hall current theta sigma E = {drive:.3e} A/m^2")
print(f"theta^2 = {theta**2:.3f} (dimensionless)")
print("PERFECT SINK")
print(f"sech(t/lambda) = {1 / np.cosh(x):.4f} (dimensionless)")
print(f"efficiency factor, formula = {efficiency(x):.4f} (dimensionless)")
print(f"efficiency factor, film solver = {j_num[-1] / drive:.4f} (dimensionless)")
print(f"spin current into sink = {j_sink:.3e} A/m^2")
print(f"spin current / charge current = {j_sink / (sigma * field):.4f}")
print(f"V_s at free face = {v_free * 1e6:.3f} microvolt")
print(f"maximum torque per area = {hbar * j_sink / (2 * e):.3e} J/m^2")
print("THICKNESS TABLE: t/lambda, t in nm, solver factor, formula factor")
for ratio, numeric, formula in table:
    print(f"{ratio:.1f}  {ratio * lam * 1e9:.2f}  {numeric:.5f}  {formula:.5f}")
print("LIMITS AND MEANING (dimensionless unless stated)")
print(f"thin-film expansion at t/lambda = {thin_x:.1f}: {thin_limit:.5f}")
print(f"thick-film expansion at t/lambda = {thick_x:.1f}: {thick_limit:.5f}")
print(f"escape probability from free face, walk = {walk_surface:.4f}")
print(f"escape probability from mid-film, walk = {walk_middle:.4f}")
print(f"escape probability from mid-film, formula = {middle_formula:.4f}")
print(f"factor with tau_s raised 10000-fold = {slow_factor:.3e}")
print(f"factor with two sinks, t/lambda = 0.3: {two_sinks[0]:.5f}")
print(f"factor with two sinks, t/lambda = 2.0: {two_sinks[1]:.5f}")
print(f"thickness for factor 0.9 = {t90 * 1e9:.3f} nm")
print("FINITE INTERFACE CONDUCTANCE")
print(f"interface conductance G = {interface_G:.2e} S/m^2")
print(f"film spin conductance sigma/lambda = {sigma / lam:.3e} S/m^2")
print(f"factor, formula = {finite_formula:.4f} (dimensionless)")
print(f"factor, film solver = {finite_numeric:.4f} (dimensionless)")
print("FIXED TOTAL CHARGE CURRENT")
print(f"best t/lambda, root = {x_best:.4f} (dimensionless)")
print(f"best t/lambda, film search = {search.x:.4f} (dimensionless)")
print(f"best thickness = {x_best * lam * 1e9:.3f} nm")
print(f"efficiency factor there = {efficiency(x_best):.4f} (dimensionless)")
print(f"largest (1 - sech x)/x = {efficiency(x_best) / x_best:.4f}")
print("done: every assertion held")
```

Running it gives:

```
MODEL INPUTS
conductivity sigma = 5.00e+06 S/m
spin Hall angle theta = 0.10
in-plane field E = 2.00e+04 V/m
diffusion constant D = 1.50e-04 m^2/s
spin decay time tau_s = 60.0 fs
Fermi speed = 1.00e+06 m/s
film thickness t = 6.00 nm
DERIVED SCALES
spin diffusion length lambda = 3.000 nm
mean free path 3D/v = 0.450 nm
t/lambda = 2.000 (dimensionless)
charge current density sigma E = 1.000e+11 A/m^2
bulk spin Hall current theta sigma E = 1.000e+10 A/m^2
theta^2 = 0.010 (dimensionless)
PERFECT SINK
sech(t/lambda) = 0.2658 (dimensionless)
efficiency factor, formula = 0.7342 (dimensionless)
efficiency factor, film solver = 0.7342 (dimensionless)
spin current into sink = 7.342e+09 A/m^2
spin current / charge current = 0.0734
V_s at free face = -5.784 microvolt
maximum torque per area = 2.416e-06 J/m^2
THICKNESS TABLE: t/lambda, t in nm, solver factor, formula factor
0.2  0.60  0.01967  0.01967
0.5  1.50  0.11318  0.11318
1.0  3.00  0.35195  0.35195
2.0  6.00  0.73420  0.73420
3.0  9.00  0.90067  0.90067
4.0  12.00  0.96338  0.96338
6.0  18.00  0.99504  0.99504
LIMITS AND MEANING (dimensionless unless stated)
thin-film expansion at t/lambda = 0.2: 0.01967
thick-film expansion at t/lambda = 4.0: 0.96337
escape probability from free face, walk = 0.2658
escape probability from mid-film, walk = 0.4101
escape probability from mid-film, formula = 0.4102
factor with tau_s raised 10000-fold = 2.000e-04
factor with two sinks, t/lambda = 0.3: 1.00000
factor with two sinks, t/lambda = 2.0: 1.00000
thickness for factor 0.9 = 8.980 nm
FINITE INTERFACE CONDUCTANCE
interface conductance G = 5.00e+15 S/m^2
film spin conductance sigma/lambda = 1.667e+15 S/m^2
factor, formula = 0.5556 (dimensionless)
factor, film solver = 0.5556 (dimensionless)
FIXED TOTAL CHARGE CURRENT
best t/lambda, root = 1.5055 (dimensionless)
best t/lambda, film search = 1.5055 (dimensionless)
best thickness = 4.517 nm
efficiency factor there = 0.5770 (dimensionless)
largest (1 - sech x)/x = 0.3833
done: every assertion held
```
